\section*{Boundary-fed diffusion: the Fisher solution and its linear penetration plot}

\subsection*{Geometry, conventions and premises}

A crystal fills the half-space $z>0$. A planar grain boundary of width $\delta$ stands perpendicular to the surface $z=0$ and occupies $|y|<\delta/2$. The lattice on either side is described by the distance from the boundary edge, $u=|y|-\delta/2\ge 0$. The solute has diffusivity $D$ in the lattice and $D_b$ along the boundary. Its concentration is $c(u,z,t)$ in the lattice and $c_b(z,t)$ in the boundary, both per unit volume. The lattice value at the boundary edge is written $c_i(z,t)=c(0,z,t)$.

The derivation uses the following premises.
\begin{enumerate}
\item $D$ and $D_b$ are independent of concentration, position and time, and the crystal contains no solute at $t=0$.
\item The concentration is uniform across the boundary width, and local equilibrium fixes $c_b=s\,c_i$ with a constant segregation factor $s$.
\item The lattice concentration at the surface is held at $c_0$ for $t>0$, so that $c_i(0,t)=c_0$ and $c_b(0,t)=s c_0$.
\item At the depths considered, solute arrives through the boundary. Direct in-diffusion from the surface through the lattice is left out, and lattice diffusion away from the boundary is purely lateral.
\item The boundary is quasi-steady: the rate at which solute accumulates inside it is dropped from its balance.
\item The lateral leakage at time $t$ is calculated as if the present edge value $c_i(z,t)$ had been in place since $t=0$. This is called the frozen-history premise.
\end{enumerate}

\subsection*{Lateral leakage}

By premises 1 and 4 the lattice field at a given depth obeys
\begin{equation}
\frac{\partial c}{\partial t}=D\frac{\partial^2 c}{\partial u^2}.
\label{eq:lat}
\end{equation}
Under premise 6 the edge value is treated as a constant $c_i$ while this equation is solved, with $c\to0$ as $u\to\infty$. Set $c=c_iF(\xi)$ with $\xi=u/(2\sqrt{Dt})$. Then
\begin{equation}
\frac{\partial c}{\partial t}=-\frac{\xi}{2t}\,c_iF'(\xi),\qquad
D\frac{\partial^2c}{\partial u^2}=\frac{1}{4t}\,c_iF''(\xi),
\end{equation}
and \eqref{eq:lat} becomes $F''+2\xi F'=0$. Its first integral is $F'=-B\,e^{-\xi^2}$. The conditions $F(0)=1$ and $F(\infty)=0$ require $B\int_0^\infty e^{-\xi^2}d\xi=1$, hence $B=2/\sqrt\pi$ and
\begin{equation}
c=c_i\,\mathrm{erfc}\!\left(\frac{u}{2\sqrt{Dt}}\right).
\label{eq:erfc}
\end{equation}
The flux out of the boundary through one face is therefore
\begin{equation}
J=-D\left.\frac{\partial c}{\partial u}\right|_{u=0}=c_i\sqrt{\frac{D}{\pi t}} .
\label{eq:J}
\end{equation}

\subsection*{Balance in the boundary}

Consider a boundary element between $z$ and $z+dz$, of unit length along the remaining direction. Its solute content is $\delta c_b\,dz$. The current along the boundary is $-\delta D_b\,\partial c_b/\partial z$, and solute leaves through two faces. Conservation gives
\begin{equation}
\delta\frac{\partial c_b}{\partial t}=\delta D_b\frac{\partial^2c_b}{\partial z^2}-2J .
\label{eq:bal}
\end{equation}
Premise 5 removes the left side. With $c_b=sc_i$ and the abbreviation
\begin{equation}
P=s\,\delta D_b,
\end{equation}
which has the dimension of volume per time, equations \eqref{eq:J} and \eqref{eq:bal} yield
\begin{equation}
P\frac{\partial^2c_i}{\partial z^2}=2\sqrt{\frac{D}{\pi t}}\;c_i .
\label{eq:ode}
\end{equation}
Time enters as a parameter. The general solution is a sum of $e^{kz}$ and $e^{-kz}$ with
\begin{equation}
k^2=\frac{2}{P}\sqrt{\frac{D}{\pi t}} .
\label{eq:k}
\end{equation}
Boundedness at large $z$ excludes the growing term, and $c_i(0,t)=c_0$ fixes the other. Inserting the result in \eqref{eq:erfc} gives the Fisher solution,
\begin{equation}
c(y,z,t)=c_0\,e^{-kz}\,\mathrm{erfc}\!\left(\frac{|y|-\delta/2}{2\sqrt{Dt}}\right),\qquad |y|\ge\delta/2 .
\label{eq:fisher}
\end{equation}
As a check on the factor 2, the current entering the boundary at the surface is $Pkc_0$, while the total leakage is $2c_0\sqrt{D/(\pi t)}\int_0^\infty e^{-kz}dz=Pk^2c_0/k$. The two agree.

\subsection*{The linear penetration plot}

Let parallel boundaries be spaced by a distance $w$ much larger than $\sqrt{Dt}$, so that their lateral fields do not overlap. The mean concentration $\bar c(z)$ of a thin layer parallel to the surface combines the boundary content with the lattice content on both sides. Using $\int_0^\infty\mathrm{erfc}(\xi)\,d\xi=1/\sqrt\pi$,
\begin{equation}
\bar c(z)=\frac{c_0e^{-kz}}{w}\left[s\delta+4\sqrt{\frac{Dt}{\pi}}\,\right].
\label{eq:mean}
\end{equation}
The bracket does not depend on $z$. A plot of $\ln\bar c$ against $z$ is a straight line of slope $-k$, and \eqref{eq:k} turns this slope into
\begin{equation}
P=\frac{2}{\sqrt\pi}\sqrt{\frac Dt}\left(-\frac{d\ln\bar c}{dz}\right)^{-2},
\label{eq:P}
\end{equation}
where $2/\sqrt\pi=$ 1.128. The slope yields the product $s\delta D_b$. To obtain $D_b$, the product $s\delta$ must also be known.

The depth over which the concentration at the boundary edge falls by a factor $e$ is
\begin{equation}
\frac1k=\sqrt{\frac P2}\left(\frac{\pi t}{D}\right)^{1/4}.
\label{eq:depth}
\end{equation}
It grows as $t^{1/4}$, because the leakage per unit edge concentration weakens as $t^{-1/2}$ and $k$ varies as the square root of that ratio.

\subsection*{Conditions that follow from the solution}

The solution can be inserted into the terms that were dropped. From \eqref{eq:k}, $k\propto t^{-1/4}$, so at fixed depth
\begin{equation}
\frac{\partial\ln c_i}{\partial\ln t}=\frac{kz}{4}.
\label{eq:rate}
\end{equation}
The ratio of accumulation in the boundary to leakage through its two faces is
\begin{equation}
r_1=\frac{s\delta\,\partial c_i/\partial t}{2c_i\sqrt{D/(\pi t)}}=\frac{\sqrt\pi\,s\delta\,kz}{8\sqrt{Dt}} .
\label{eq:r1}
\end{equation}
For axial diffusion in the lattice, integrate $D\,\partial^2c/\partial z^2=Dk^2c$ over one side and divide by the lateral flux \eqref{eq:J}:
\begin{equation}
r_2=\frac{Dk^2c_i\,2\sqrt{Dt/\pi}}{c_i\sqrt{D/(\pi t)}}=2k^2Dt .
\label{eq:r2}
\end{equation}
Premises 4 and 5 thus require $r_2\ll1$ and $r_1\ll1$.

\subsection*{Removing the frozen history}

Premise 6 can be tested by keeping the other premises and admitting the full history of $c_i$. Denote the Laplace transform in time by a hat, with variable $p$. Equation \eqref{eq:lat} becomes $p\hat c=D\,\partial^2\hat c/\partial u^2$, whose decaying solution is $\hat c=\hat c_i\exp(-u\sqrt{p/D})$. The leakage is then $\hat J=\sqrt{Dp}\,\hat c_i$, and the quasi-steady balance reads $P\,\partial^2\hat c_i/\partial z^2=2\sqrt{Dp}\,\hat c_i$. With $\hat c_i(0)=c_0/p$,
\begin{equation}
\hat c_i=\frac{c_0}{p}\exp\!\left(-A\,p^{1/4}z\right),\qquad A=\sqrt{\frac{2\sqrt D}{P}} .
\label{eq:lap}
\end{equation}
For any $\lambda>0$ the function $c_i(\lambda z,\lambda^4t)$ has the transform $\lambda^{-4}\hat c_i(\lambda z,p/\lambda^4)$, and by \eqref{eq:lap} this equals $\hat c_i(z,p)$. Hence $c_i(\lambda z,\lambda^4t)=c_i(z,t)$, so $c_i$ depends on $z$ and $t$ through $z/t^{1/4}$. The $t^{1/4}$ law therefore does not rest on premise 6.

The numerical constant does. Two properties of the profile follow from the transforms of $t^{-1/4}$ and $t^{1/4}$:
\begin{equation}
-\left.\frac{\partial c_i}{\partial z}\right|_{z=0}=\frac{c_0A}{\Gamma(3/4)\,t^{1/4}},\qquad
\int_0^\infty c_i\,dz=\frac{c_0\,t^{1/4}}{A\,\Gamma(5/4)} .
\label{eq:moments}
\end{equation}
In the first relation $z=0$ means the boundary-fed field extended to the surface. Solved for $P$, it has the form of \eqref{eq:P} with the constant $2/\Gamma(3/4)^2=$ 1.332 in place of $2/\sqrt\pi$. In the frozen-history solution $k=A/(\pi t)^{1/4}$, and the integral is $c_0/k$. The full-history integral is smaller, by the factor $1/[\pi^{1/4}\Gamma(5/4)]=$ 0.829.

The leakage error at a given depth can also be found. For $z>0$ the edge value starts from zero, so $p\hat c_i$ is the transform of $\partial c_i/\partial t$. Since $p^{-1/2}$ is the transform of $1/\sqrt{\pi t}$, the convolution theorem gives
\begin{equation}
J(t)=\sqrt{\frac D\pi}\int_0^t\frac{\partial c_i/\partial\tau}{\sqrt{t-\tau}}\,d\tau .
\label{eq:duh}
\end{equation}
Insert the history of the Fisher profile, $c_i(\tau)/c_i(t)=e^{-xg}$, with $x=kz$ evaluated at time $t$ and $g=(\tau/t)^{-1/4}-1$. Dividing by the frozen value \eqref{eq:J} leaves
\begin{equation}
R(x)=\int_0^\infty\frac{x\,e^{-xg}}{\sqrt{1-(1+g)^{-4}}}\,dg
=2\sqrt x\int_0^\infty\frac{e^{-v^2}(1+g)^2}{\sqrt{4+6g+4g^2+g^3}}\,dv ,
\label{eq:R}
\end{equation}
where $g=v^2/x$ in the last form. The weight $xe^{-xg}$ integrates to one and the square root in the first form is less than one, so $R>1$: premise 6 underestimates the leakage of this profile.

\subsection*{Junction spikes}

Let the solute be an acceptor in a crystal with a uniform donor concentration $N<c_0$. The donors stay in place, and each solute atom counts as one acceptor. The metallurgical junction is the surface on which $c=N$. From \eqref{eq:fisher}, the boundary-fed part of the junction is
\begin{equation}
z(u)=\frac1k\left[\ln\frac{c_0}{N}+\ln\mathrm{erfc}\!\left(\frac{u}{2\sqrt{Dt}}\right)\right].
\label{eq:spike}
\end{equation}
It forms a spike whose tip, measured from the surface, lies at
\begin{equation}
z_s=\frac1k\ln\frac{c_0}{N}.
\label{eq:tip}
\end{equation}
Differentiating \eqref{eq:spike} at $u=0$ gives $dz/du=-1/(k\sqrt{\pi Dt})$. The angle $\psi$ between the junction and the boundary plane at the tip therefore satisfies
\begin{equation}
\tan\psi=k\sqrt{\pi Dt}.
\label{eq:psi}
\end{equation}
Far from the boundary, planar diffusion from the surface places the junction at the depth $z_f$ defined by $\mathrm{erfc}[z_f/(2\sqrt{Dt})]=N/c_0$.

Equation \eqref{eq:tip} supplies a penetration plot from tip depths. Crystals with different $N$ but equal $c_0$, $D$, $P$ and $t$ give points $(z_s,\ln N)$ on a line of slope $-k$, the same slope as that of $\ln\bar c$.

\subsection*{Illustration: boron along a silicon grain boundary}

Three n-type silicon bicrystals receive boron from the same surface source for 3600 s. The calculation treats them as a model system with an assumed lattice diffusivity $D=$ 1 × 10⁻¹⁴ cm$^2$/s, equal in all three. The donor concentrations and the made-up tip readings are as follows.

\begin{center}
\begin{tabular}{ccc}
crystal & $N$ (cm$^{-3}$) & $z_s$ ($\mu$m)\\
\hline
1 & 5 × 10¹⁷ & 1.1\\
2 & 2 × 10¹⁷ & 2.6\\
3 & 1 × 10¹⁷ & 3.8
\end{tabular}
\end{center}

With $\ell_i=\ln(N_i/N_3)$ and bars over $z$ and $\ell$ for means over the three crystals, the least-squares line has
\begin{equation}
k=-\frac{\sum_i(z_i-\bar z)(\ell_i-\bar\ell)}{\sum_i(z_i-\bar z)^2},\qquad
c_0=N_3\exp(\bar\ell+k\bar z).
\label{eq:fit}
\end{equation}
The readings give $k=$ 0.597 $\mu$m$^{-1}$, a decay depth $1/k=$ 1.68 $\mu$m and a source concentration $c_0=$ 9.58 × 10¹⁷ cm$^{-3}$. The lattice diffusion length is $\sqrt{Dt}=$ 60.0 nm. Equation \eqref{eq:P}, with the slope $-k$, then yields
\begin{center}
$P=s\delta D_b=$ 5.28 × 10⁻¹⁷ cm$^3$/s.
\end{center}
For an assumed width $\delta=$ 0.5 nm and an assumed segregation factor $s=$ 1, this corresponds to $D_b=$ 1.06 × 10⁻⁹ cm$^2$/s, or $D_b/D=$ 1.06 × 10⁵.

The conditions can now be evaluated at the deepest tip, where $kz_s=$ 2.27. Equations \eqref{eq:r1} and \eqref{eq:r2} give $r_1=$ 0.0042 and $r_2=$ 0.0026, so premise 5 and the lateral approximation in premise 4 are consistent with the result. In crystal 3 the flat junction lies at $z_f=$ 138 nm, shallower than every spike tip. The tip angle from \eqref{eq:psi} is $\psi=$ 3.63 degrees.

The frozen history is the weaker premise here. At the deepest tip \eqref{eq:R} gives $R=$ 1.67. If the Fisher history is used for the leakage, the balance at that depth requires a $P$ larger by this factor for the same curvature $k^2c_i$. The value of $P$ above is thus the one defined by the Fisher solution.

With the same source and the same $D$ and $P$, an anneal four times as long multiplies each tip depth by $4^{1/4}=\sqrt2$. The fitted tip in crystal 3 moves from 3.79 to 5.35 $\mu$m, while the flat junction depth doubles.